# Logarithmic Residue Loss and Inverse-Time Release in Isothermal Wafer Rinsing: test program

```python
# Result under test: first-order release from a uniform spread of energies.
# N/N0 = eps*[E1(kmin*t)-E1(kmax*t)], eps = kT/(Ehi-Elo), and
# R = N0*eps*[exp(-kmin*t)-exp(-kmax*t)]/t.  Between 1/kmax and 1/kmin:
# N/N0 ~ 1-eps*[ln(kmax*t)+gamma] and R ~ N0*eps/t.
# N: residue per area; R: release rate; E1: exponential integral;
# kmax, kmin: rates at the lowest and highest energies; gamma: Euler constant.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import exp1

temperature = 343.15       # K
E_low, E_high = 0.80, 1.20 # eV
prefactor = 1.0e13         # 1/s
N0 = 1.0e13                # 1/cm2
width = E_high - E_low
middle = 0.5 * (E_high + E_low)
boltz = const.k / const.e  # eV/K
kT = boltz * temperature
eps = kT / width
gamma = np.euler_gamma
kmax = prefactor * np.exp(-E_low / kT)
kmin = prefactor * np.exp(-E_high / kT)
nodes, raw_weights = np.polynomial.legendre.leggauss(400)
weights = raw_weights / 2


def by_quadrature(t, T=temperature, span=width, tilt=0.0, decades=0.0):
    """Residue fraction and fractional release rate from their definitions."""
    energy = middle + nodes * span / 2
    rate = prefactor * np.exp(-energy / (boltz * T))
    rate = rate * 10 ** (decades * nodes / 2)
    population = weights * (1 + tilt * nodes) * np.exp(-rate * t)
    return population.sum(), (rate * population).sum()


# Closed forms against energy quadrature, from early to late times
for t in [1e-3, 0.1, 1.0, 60.0, 600.0, 1e5, 20 / kmin]:
    residue, release = by_quadrature(t)
    closed_N = eps * (exp1(kmin * t) - exp1(kmax * t))
    closed_R = eps * (np.exp(-kmin * t) - np.exp(-kmax * t)) / t
    assert np.isclose(residue, closed_N, rtol=1e-8, atol=0)
    assert np.isclose(release, closed_R, rtol=1e-8, atol=0)

# Error bounds of the logarithmic and inverse-time laws
for t in [0.3, 1.0, 60.0, 600.0, 3000.0]:
    residue, release = by_quadrature(t)
    a, b = kmax * t, kmin * t
    log_error = residue - (1 - eps * (np.log(a) + gamma))
    assert -eps * np.exp(-a) / a - 1e-11 <= log_error <= eps * b + 1e-11
    deficit = 1 - release * t / eps
    assert -1e-11 <= deficit <= b + np.exp(-a) + 1e-11

# Finite initial rate and final decay
initial_rate = by_quadrature(0.0)[1]
assert np.isclose(initial_rate, eps * (kmax - kmin), rtol=1e-10)
late_b = 20.0
late_N = by_quadrature(late_b / kmin)[0]
late_law = eps * np.exp(-late_b) / late_b
assert late_b / (late_b + 1) < late_N / late_law < 1

# Five-percent window found from the quadrature rate


def window_function(log_t):
    t = np.exp(log_t)
    return by_quadrature(t)[1] * t / eps - 0.95


start = np.exp(brentq(window_function, np.log(0.01), np.log(10)))
finish = np.exp(brentq(window_function, np.log(10), np.log(1e5)))
assert np.isclose(start, np.log(20) / kmax, rtol=1e-3)
assert np.isclose(finish, -np.log(0.95) / kmin, rtol=1e-3)
peaks = []
for multiple in [4, 5]:
    times = np.geomspace(1e-3, 1e5, 1500)
    scaled = [by_quadrature(t, span=multiple * kT)[1] * t * multiple
              for t in times]
    peaks.append(max(scaled))
assert peaks[0] < 0.95 < peaks[1]

# Front width, measured on the occupancy curve
energy_grid = np.linspace(E_low, E_high, 40001)
occupied = np.exp(-prefactor * np.exp(-energy_grid / kT) * 60)
edges = np.interp([0.1, 0.9], occupied, energy_grid)
front_width = edges[1] - edges[0]
assert np.isclose(front_width, kT * np.log(np.log(10) / np.log(10 / 9)),
                  rtol=1e-4)

# Same front energy gives the same residue at another temperature
N60, R60 = by_quadrature(60.0)
N600, R600 = by_quadrature(600.0)
front60 = kT * (np.log(prefactor * 60) + gamma)
front600 = kT * (np.log(prefactor * 600) + gamma)
cool_T = 333.15
cool_time = np.exp(front60 / (boltz * cool_T) - gamma) / prefactor
cool_N = by_quadrature(cool_time, T=cool_T)[0]
assert abs(cool_N - N60) < 1e-3

# Linear energy density is sampled at the front energy
local_density = 1 + 0.8 * (
    kT * (np.log(prefactor * 10) + gamma) - middle) / (width / 2)
tilted_rate = by_quadrature(10.0, tilt=0.8)[1]
assert np.isclose(tilted_rate * 10 / eps, local_density, rtol=2e-3)

# Prefactor growing tenfold across the energy range
loss_comp = (by_quadrature(6.0, decades=1)[0]
             - by_quadrature(60.0, decades=1)[0])
slope_comp = 1 / (np.log(kmax / kmin) - np.log(10))
assert np.isclose(loss_comp, slope_comp * np.log(10), rtol=5e-3)

# Spin rinse, treated as a stagnant water film under flowing water:
# rough transport inputs and assumed capture velocity
film = 5.0e-3              # cm
diffusivity = 2.0e-5       # cm2/s
wafer_area = np.pi * 15.0**2  # cm2, one face
flow_L_min = 2.0
flow = flow_L_min * 1000 / 60 # cm3/s
capture = 1.0e-3           # cm/s on an empty surface
resistance = film / diffusivity + wafer_area / flow # s/cm
site_x, site_w = np.polynomial.legendre.leggauss(80)
site_w = site_w / 2
site_k = prefactor * np.exp(-(middle + site_x * width / 2) / kT)


def integrate_sites(capture_speed=0.0, repulsion=0.0):
    """Evolve site occupancies; return residue and net rate at 60, 600 s."""
    feedback = capture_speed * resistance

    def net_release(theta):
        mean = site_w @ theta
        rates = site_k * np.exp(repulsion * (mean - 1) / kT)
        gross = site_w @ (rates * theta)
        return rates, gross / (1 + feedback * (1 - mean))

    def change(t, theta):
        rates, net = net_release(theta)
        return -rates * theta + feedback * net * (1 - theta)

    solution = solve_ivp(change, (0, 600), np.ones(80), method="LSODA",
                         t_eval=[60, 600], rtol=1e-8, atol=1e-11)
    assert solution.success
    residues = site_w @ solution.y
    releases = [net_release(column)[1] for column in solution.y.T]
    return residues, np.array(releases)


ideal_N, ideal_R = integrate_sites()
assert np.allclose(ideal_N, [N60, N600], rtol=1e-5)
assert np.allclose(ideal_R, [R60, R600], rtol=1e-4)
capture_N, capture_R = integrate_sites(capture_speed=capture)
assert np.all(capture_N > ideal_N)

# Repulsion of six singly charged neighbours, as if in bulk water;
# an oxide beneath the ions would raise it
permittivity = 63.0        # rough value for hot water
spacing_cm = N0**-0.5
repulsion = 6 * const.e / (4 * np.pi * const.epsilon_0
                           * permittivity * spacing_cm * 0.01)
repel_N, repel_R = integrate_sites(repulsion=repulsion)
repel_slope = (repel_N[0] - repel_N[1]) / np.log(10)
assert np.isclose(repel_slope, eps / (1 + repulsion / width), rtol=0.01)

# Time until acid capture by an entirely empty surface falls to the ideal
# net release rate at 60 s. This overstates how long refilling delays release.
# The film is stagnant, with fresh water at its outer surface.
acid_molarity = 18.0       # mol/L, rough
acid_density = acid_molarity * const.N_A / 1000
wash_time = 4 * film**2 / (np.pi**2 * diffusivity)
delay = wash_time * np.log(capture * acid_density / (N0 * R60))
assert 0 < delay < 60
delay_N, delay_R = by_quadrature(60 - delay)
tilt_R60 = by_quadrature(60, tilt=0.2)[1] / R60
tilt_R600 = by_quadrature(600, tilt=0.2)[1] / R600
comp_N60 = by_quadrature(60, decades=1)[0]
cold_N60 = by_quadrature(60, T=temperature - 5)[0]
effluent = N0 * R60 * wafer_area / flow * 1000 / const.N_A * 1e9

print(f"Temperature: {temperature:.2f} K; kT: {kT:.5f} eV")
print(f"Energy range: {E_low:.2f} to {E_high:.2f} eV")
print(f"Prefactor: {prefactor:.1e} 1/s")
print(f"Initial residue: {N0:.1e} 1/cm2")
print(f"eps = kT/width: {eps:.5f}; width/kT: {1/eps:.2f}")
print(f"Fastest rate kmax: {kmax:.3f} 1/s")
print(f"Slowest rate kmin: {kmin:.3e} 1/s")
print(f"Initial release rate: {N0*initial_rate:.3e} 1/(cm2 s)")
print(f"Five-percent window: {start:.3f} to {finish:.0f} s")
print(f"Peak R*t/(N0*eps), widths 4kT, 5kT: {peaks[0]:.3f}, {peaks[1]:.3f}")
print(f"Log-law loss per decade: {100*eps*np.log(10):.2f} % of N0")
for t, N, R, front in [(60, N60, R60, front60), (600, N600, R600, front600)]:
    log_N = 1 - eps * (np.log(kmax * t) + gamma)
    print(f"At {t} s: kmax*t = {kmax*t:.1f}, kmin*t = {kmin*t:.5f}")
    print(f"  residue fraction, full formula: {N:.5f}; log law: {log_N:.5f}")
    print(f"  residue: {N0*N:.3e} 1/cm2")
    print(f"  release, full formula: {N0*R:.4e} 1/(cm2 s)")
    print(f"  release, inverse-time law: {N0*eps/t:.4e} 1/(cm2 s)")
    print(f"  front energy E*: {front:.4f} eV")
print(f"Front width, 10 to 90 % occupancy: {front_width:.4f} eV")
print(f"Time at {cool_T:.2f} K equivalent to 60 s: {cool_time:.1f} s")
print(f"Residue fraction at that time: {cool_N:.5f}")
print(f"Film: {film*1e4:.0f} um; diffusivity: {diffusivity:.1e} cm2/s")
print(f"Wafer face: {wafer_area:.1f} cm2; flow: {flow_L_min:.1f} L/min")
print(f"Effluent sulfate at 60 s: {effluent:.3f} nmol/L")
print(f"Assumed capture velocity: {capture:.1e} cm/s")
print(f"Transport resistance: {resistance:.1f} s/cm")
print(f"Capture times resistance: {capture*resistance:.3f}")
print(f"Recapture residue, 60, 600 s: {capture_N[0]:.5f}, {capture_N[1]:.5f}")
print(f"Recapture rate ratio, 60, 600 s: {capture_R[0]/R60:.4f}, "
      f"{capture_R[1]/R600:.4f}")
print(f"Carried-over acid: {acid_molarity:.0f} mol/L")
print(f"Stagnant-film washout time constant: {wash_time:.3f} s")
print(f"Start delay, overestimated by empty-surface capture: {delay:.2f} s")
print(f"Residue at 60 s for that delay: {delay_N:.5f}; rate ratio: "
      f"{delay_R/R60:.3f}")
print(f"Water relative permittivity: {permittivity:.0f}; "
      f"mean spacing: {spacing_cm*1e7:.2f} nm")
print(f"Neighbour repulsion energy: {repulsion:.4f} eV")
print(f"Repulsion residue, 60, 600 s: {repel_N[0]:.5f}, {repel_N[1]:.5f}")
print(f"Repulsion log slope / ideal eps: {repel_slope/eps:.4f}")
print(f"20 % tilt rate ratio, 60, 600 s: {tilt_R60:.4f}, {tilt_R600:.4f}")
print(f"Tenfold prefactor spread, slope / eps: {slope_comp/eps:.4f}")
print(f"Tenfold prefactor spread, residue at 60 s: {comp_N60:.5f}")
print(f"5 K colder, residue at 60 s: {cold_N60:.5f}")
print("verified")
```

Output:

```
Temperature: 343.15 K; kT: 0.02957 eV
Energy range: 0.80 to 1.20 eV
Prefactor: 1.0e+13 1/s
Initial residue: 1.0e+13 1/cm2
eps = kT/width: 0.07393; width/kT: 13.53
Fastest rate kmax: 17.805 1/s
Slowest rate kmin: 2.376e-05 1/s
Initial release rate: 1.316e+13 1/(cm2 s)
Five-percent window: 0.168 to 2159 s
Peak R*t/(N0*eps), widths 4kT, 5kT: 0.911, 0.960
Log-law loss per decade: 17.02 % of N0
At 60 s: kmax*t = 1068.3, kmin*t = 0.00143
  residue fraction, full formula: 0.44189; log law: 0.44178
  residue: 4.419e+12 1/cm2
  release, full formula: 1.2303e+10 1/(cm2 s)
  release, inverse-time law: 1.2321e+10 1/(cm2 s)
  front energy E*: 1.0233 eV
At 600 s: kmax*t = 10683.3, kmin*t = 0.01426
  residue fraction, full formula: 0.27261; log law: 0.27156
  residue: 2.726e+12 1/cm2
  release, full formula: 1.2147e+09 1/(cm2 s)
  release, inverse-time law: 1.2321e+09 1/(cm2 s)
  front energy E*: 1.0914 eV
Front width, 10 to 90 % occupancy: 0.0912 eV
Time at 333.15 K equivalent to 60 s: 169.5 s
Residue fraction at that time: 0.44187
Film: 50 um; diffusivity: 2.0e-05 cm2/s
Wafer face: 706.9 cm2; flow: 2.0 L/min
Effluent sulfate at 60 s: 0.433 nmol/L
Assumed capture velocity: 1.0e-03 cm/s
Transport resistance: 271.2 s/cm
Capture times resistance: 0.271
Recapture residue, 60, 600 s: 0.44428, 0.27497
Recapture rate ratio, 60, 600 s: 1.0000, 1.0005
Carried-over acid: 18 mol/L
Stagnant-film washout time constant: 0.507 s
Start delay, overestimated by empty-surface capture: 10.43 s
Residue at 60 s for that delay: 0.45599; rate ratio: 1.211
Water relative permittivity: 63; mean spacing: 3.16 nm
Neighbour repulsion energy: 0.0434 eV
Repulsion residue, 60, 600 s: 0.48958, 0.33636
Repulsion log slope / ideal eps: 0.9001
20 % tilt rate ratio, 60, 600 s: 1.0230, 1.0894
Tenfold prefactor spread, slope / eps: 1.2051
Tenfold prefactor spread, residue at 60 s: 0.43024
5 K colder, residue at 60 s: 0.47911
verified
```
